# Band Anticrossing and the Reduced Gap of Dilute Nitride Alloys: test program

```python
"""
Band anticrossing in a dilute nitride alloy.

Result under test: a host conduction state of energy E_host and a nitrogen
level E_N, coupled by V*sqrt(x), give
    E(+/-) = [E_host + E_N +/- sqrt((E_host - E_N)^2 + 4 V^2 x)] / 2 .
x      fraction of anion sites holding nitrogen
V      coupling of a nitrogen orbital to the host orbital on its site (eV)
E_c    host conduction edge, E_N dressed nitrogen level (eV)
All energies are measured from the host valence edge.
The random-lattice test uses a simple cubic cosine band with the same site
density and the same edge mass as the host of the example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import i0e

rng = np.random.default_rng(12)

# Rough typical inputs for GaNAs near room temperature
E_c, E_N, V, x_alloy = 1.42, 1.65, 2.7, 0.02
mass_host = 0.067
a_host, a_nitride = 0.565, 0.450             # cubic lattice constants, nm

hb2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
site_volume = a_host**3 / 4                  # nm^3 per anion site
spacing = site_volume ** (1 / 3)
hop = hb2_2m0 / mass_host / spacing**2       # eV, sets the edge mass


def bands(E_host, x, level=E_N):
    root = np.sqrt((E_host - level)**2 + 4 * V**2 * x)
    return (E_host + level - root) / 2, (E_host + level + root) / 2


def host_weight(x):
    delta = E_N - E_c
    return 0.5 * (1 + delta / np.sqrt(delta**2 + 4 * V**2 * x))


E_low, E_up = bands(E_c, x_alloy)
weight = host_weight(x_alloy)
mass_alloy = mass_host / weight

# --- One Bloch state and many explicit nitrogen levels, random phases
n_sites, n_nit = 2000, 40
star = np.diag(np.r_[E_c, np.full(n_nit, E_N)]).astype(complex)
phases = np.exp(2j * np.pi * rng.random(n_nit))
star[0, 1:] = V / np.sqrt(n_sites) * phases
star[1:, 0] = star[0, 1:].conj()
star_levels, star_states = np.linalg.eigh(star)
assert abs(star_levels[0] - E_low) < 1e-10
assert abs(star_levels[-1] - E_up) < 1e-10
assert np.allclose(star_levels[1:-1], E_N, atol=1e-10)
assert abs(abs(star_states[0, 0])**2 - weight) < 1e-10
n_dark = int(np.sum(abs(star_levels - E_N) < 1e-8))
assert n_dark == n_nit - 1

# --- Edge mass from the curvature of numerically diagonalized 2x2 matrices
def lower_at_k(k):
    coupling = V * np.sqrt(x_alloy)
    e_k = E_c + hb2_2m0 * k**2 / mass_host
    return np.linalg.eigvalsh([[e_k, coupling], [coupling, E_N]])[0]


dk = 0.01                                    # 1/nm
curvature = 2 * (lower_at_k(dk) - lower_at_k(0)) / dk**2
mass_numeric = 2 * hb2_2m0 / curvature
assert abs(mass_numeric / mass_alloy - 1) < 1e-3

# --- Small-x slope from diagonalization
x_tiny = 1e-6
c_tiny = V * np.sqrt(x_tiny)
slope_numeric = (E_c - np.linalg.eigvalsh([[E_c, c_tiny],
                                         [c_tiny, E_N]])[0]) / x_tiny
slope = V**2 / (E_N - E_c)
assert abs(slope_numeric / slope - 1) < 1e-3
x_cross = (E_N - E_c)**2 / (4 * V**2)

# --- Local Green function of the infinite cubic lattice
def lattice_integral(f):
    near = quad(f, 0, 1)[0]
    far = quad(lambda w: f(1 / w**2) * 2 / w**3, 0, 1, limit=300)[0]
    return near + far


G_edge = -lattice_integral(lambda u: i0e(u)**3) / (2 * hop)
dos_coef = site_volume / (4 * np.pi**2) * (mass_host / hb2_2m0)**1.5
kappa = 0.01                                 # eV below the edge
rise = lattice_integral(
    lambda u: -np.expm1(-kappa * u / (2 * hop)) * i0e(u)**3) / (2 * hop)
assert abs(rise / (np.pi * dos_coef * np.sqrt(kappa)) - 1) < 0.05

# Real part is flat above a parabolic edge: principal value vanishes
pv = quad(lambda s: -1 / (s + 1), 0, 10, weight='cauchy', wvar=1)[0]
pv += quad(lambda s: 1 / (1 - s * s), 10, np.inf)[0]
assert abs(pv) < 1e-7

# Density of states: count lattice wave vectors below E_N
q = (np.arange(100) + 0.5) / 100 * 0.3       # one octant, units 1/spacing
qx, qy, qz = np.meshgrid(q, q, q, indexing='ij')
e_q = 2 * hop * (3 - np.cos(qx) - np.cos(qy) - np.cos(qz))
counted = 8 * np.sum(e_q < E_N - E_c) * (q[1] - q[0])**3 / (2 * np.pi)**3
assert abs(counted / (2 / 3 * dos_coef * (E_N - E_c)**1.5) - 1) < 0.03

# --- Random three-dimensional alloys, all wave vectors kept
L = 10
n_host = L**3
index = np.arange(n_host).reshape(L, L, L)
host = np.diag(np.full(n_host, E_c + 6 * hop))
for axis in range(3):
    partner = np.roll(index, -1, axis=axis).ravel()
    host[index.ravel(), partner] -= hop
    host[partner, index.ravel()] -= hop
E_bare = E_N - V**2 * G_edge                 # real part flat above edge
cosines = np.cos(2 * np.pi * np.arange(L) / L)
e_grid = (E_c + 2 * hop * (3 - cosines[:, None, None]
          - cosines[None, :, None] - cosines[None, None, :])).ravel()[1:]


def dressed_root(x):
    def f(E):
        G = np.sum(1 / (E - e_grid)) / n_host
        return E - E_c - x * V**2 / (E - E_bare - (1 - x) * V**2 * G)
    return brentq(f, E_c - 1.5, E_c - 1e-6)


lattice_rows = []
for x in (0.01, 0.02, 0.04):
    n_imp = round(x * n_host)
    lows, ups, weights = [], [], []
    for _ in range(6):
        H = np.zeros((n_host + n_imp, n_host + n_imp))
        H[:n_host, :n_host] = host
        sites = rng.choice(n_host, n_imp, replace=False)
        orbitals = n_host + np.arange(n_imp)
        H[orbitals, orbitals] = E_bare
        H[sites, orbitals] = H[orbitals, sites] = V
        val, vec = eigh(H, subset_by_index=[0, n_imp])
        w0 = np.sum(vec[:n_host], axis=0)**2 / n_host
        lows.append(val[0])
        weights.append(w0[0])
        ups.append(np.sum(w0[1:] * val[1:]) / np.sum(w0[1:]))
    low, up, w_mean = np.mean(lows), np.mean(ups), np.mean(weights)
    dressed = dressed_root(x)
    formula = bands(E_c, x)
    # tolerances: finite lattice, six samples, spread of nitrogen levels
    assert abs(low - dressed) < 0.012
    assert abs(low - formula[0]) < 0.05
    assert abs(up - formula[1]) < 0.08
    assert abs(w_mean - host_weight(x)) < 0.06
    lattice_rows.append((x, low, dressed, formula[0], up, formula[1],
                         w_mean, host_weight(x)))

# --- Neglected effect: width of the nitrogen resonance
def half_width(E):
    return np.pi * V**2 * dos_coef * np.sqrt(E - E_c)


width_N = half_width(E_N)
c_alloy = V * np.sqrt(x_alloy)
complex_levels = np.linalg.eigvals(
    np.array([[E_c, c_alloy], [c_alloy, E_N - 1j * half_width(E_up)]]))
width_up = -complex_levels[np.argmax(complex_levels.real)].imag

# --- Neglected effect: dressed level moves with energy below the edge
def moving_level(E):
    level = E_N + V**2 * np.pi * dos_coef * np.sqrt(E_c - E)
    return E - E_c - x_alloy * V**2 / (E - level)


shift_dressing = brentq(moving_level, E_c - 1, E_c - 1e-9) - E_low

# --- Neglected effect: neighbouring nitrogen pairs
pair_lowering = 0.20                         # eV, rough


def lower_with_pairs(x, share):
    def f(E):
        return E - E_c - x * V**2 * ((1 - share) / (E - E_N)
                                     + share / (E - E_N + pair_lowering))
    return brentq(f, E_c - 2, min(E_c, E_N - pair_lowering) - 1e-9)


pair_H = np.diag(np.r_[E_c, np.full(n_nit, E_N)])
pair_H[0, 1:] = pair_H[1:, 0] = V / np.sqrt(n_sites)
for j in range(1, 11, 2):                    # five pairs among 40 nitrogens
    pair_H[j, j + 1] = pair_H[j + 1, j] = -pair_lowering
assert abs(np.linalg.eigvalsh(pair_H)[0]
           - lower_with_pairs(n_nit / n_sites, 10 / n_nit)) < 1e-9

pair_share = 1 - (1 - x_alloy)**12
M = 80                                       # face-centred anion sublattice
i, j, k = np.indices((M, M, M))
occupied = ((i + j + k) % 2 == 0) & (rng.random((M, M, M)) < x_alloy)
has_neighbour = np.zeros_like(occupied)
for axes in ((0, 1), (0, 2), (1, 2)):
    for s1 in (-1, 1):
        for s2 in (-1, 1):
            has_neighbour |= np.roll(occupied, (s1, s2), axis=axes)
assert abs(np.mean(has_neighbour[occupied]) - pair_share) < 0.03
shift_pairs = lower_with_pairs(x_alloy, pair_share) - E_low

# --- Neglected effect: linear lowering of the host edge with composition
host_slope = 1.5                             # eV per unit x, rough
shift_linear = bands(E_c - host_slope * x_alloy, x_alloy)[0] - E_low

# --- Neglected effect: film strained to the unalloyed host
elastic_ratio, a_def, b_def = 0.45, -8.5, -2.0   # C12/C11, eV, eV; rough
strain = x_alloy * (a_host - a_nitride) / a_host
strain_z = -2 * elastic_ratio * strain


def elastic_energy(z):                       # in units of C11
    return (0.5 * (2 * strain**2 + z**2)
            + elastic_ratio * (strain**2 + 2 * strain * z))


step = 1e-4
assert elastic_energy(strain_z) < min(elastic_energy(strain_z + step),
                                      elastic_energy(strain_z - step))
shift_strain = (a_def * (2 * strain + strain_z)
                - abs(b_def * (strain_z - strain)))

# --- Neglected effects: warming and band filling
gap_rate, T_0, T_hot = -0.45e-3, 300.0, 360.0    # eV/K (rough), K, K
shift_heat = bands(E_c + gap_rate * (T_hot - T_0), x_alloy)[0] - E_low
density = 1e18                               # cm^-3
k_F = (3 * np.pi**2 * density * 1e-21)**(1 / 3)
filling = lower_at_k(k_F) - lower_at_k(0)
thermal = const.k * T_0 / const.e
wavelength = const.h * const.c / (E_low * const.e) * 1e9

print("INPUTS (rough typical GaNAs values)")
print(f"host edge E_c = {E_c:.2f} eV; nitrogen level E_N = {E_N:.2f} eV")
print(f"V = {V:.2f} eV; x = {x_alloy:.3f}; host mass = {mass_host:.3f} m0")
print(f"lattice constants: host {a_host:.3f} nm, nitride {a_nitride:.3f} nm")
print("MAIN RESULTS")
print(f"level separation E_N - E_c = {E_N - E_c:.3f} eV")
print(f"coupling V sqrt(x) = {c_alloy:.4f} eV")
print(f"lower edge = alloy gap = {E_low:.4f} eV")
print(f"upper edge = {E_up:.4f} eV; splitting = {E_up - E_low:.4f} eV")
print(f"gap reduction = {E_c - E_low:.4f} eV")
print(f"gap wavelength = {wavelength:.0f} nm")
print(f"host weight at lower edge = {weight:.4f}")
print(f"edge mass = {mass_alloy:.4f} m0; curvature {mass_numeric:.4f} m0")
print(f"initial gap slope = {slope:.2f} eV per unit x")
print(f"linear law at this x would give {slope * x_alloy:.3f} eV reduction")
print(f"crossover composition = {x_cross:.5f}")
print(f"explicit nitrogens {n_nit}, sites {n_sites}, dark states {n_dark}")
print("COMPOSITION TABLE: x, gap (eV), upper edge (eV), mass (m0)")
for x in (0.005, 0.01, 0.02, 0.03):
    lo, hi = bands(E_c, x)
    print(f"{x:.3f}  {lo:.4f}  {hi:.4f}  {mass_host / host_weight(x):.4f}")
print("RANDOM LATTICES: mean of 6 samples, 1000 host sites")
print(f"site spacing = {spacing:.4f} nm; hopping = {hop:.3f} eV")
print(f"bare level = {E_bare:.3f} eV; dressing = {V**2 * G_edge:.3f} eV")
for r in lattice_rows:
    print(f"x={r[0]:.2f} lower: lattice {r[1]:.4f}, dressed {r[2]:.4f}, "
          f"formula {r[3]:.4f} eV")
    print(f"  upper centroid {r[4]:.4f}, formula {r[5]:.4f} eV; "
          f"weight {r[6]:.3f}, formula {r[7]:.3f}")
print("NEGLECTED EFFECTS at the example composition")
print(f"resonance half-width at E_N = {1e3 * width_N:.1f} meV")
print(f"upper-edge half-width, unalloyed host DOS (overestimate) = {1e3 * width_up:.1f} meV")
print(f"energy-dependent dressing: gap {1e3 * shift_dressing:+.1f} meV")
print(f"nitrogens with a nitrogen neighbour = {100 * pair_share:.1f} %")
print(f"pairs, level lower by {pair_lowering:.2f} eV: "
      f"gap {1e3 * shift_pairs:+.1f} meV")
print(f"host edge slope {host_slope:.1f} eV per unit x: "
      f"gap {1e3 * shift_linear:+.1f} meV")
print(f"strain inputs: C12/C11 {elastic_ratio:.2f}, "
      f"a {a_def:.1f} eV, b {b_def:.1f} eV")
print(f"in-plane strain {100 * strain:.3f} %: gap {1e3 * shift_strain:+.1f} meV")
print(f"host gap rate {1e3 * gap_rate:.2f} meV/K, {T_0:.0f} to {T_hot:.0f} K: "
      f"gap {1e3 * shift_heat:+.1f} meV")
print(f"filling at {density:.0e} cm^-3 = {1e3 * filling:.1f} meV; "
      f"kT at {T_0:.0f} K = {1e3 * thermal:.1f} meV")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough typical GaNAs values)
host edge E_c = 1.42 eV; nitrogen level E_N = 1.65 eV
V = 2.70 eV; x = 0.020; host mass = 0.067 m0
lattice constants: host 0.565 nm, nitride 0.450 nm
MAIN RESULTS
level separation E_N - E_c = 0.230 eV
coupling V sqrt(x) = 0.3818 eV
lower edge = alloy gap = 1.1362 eV
upper edge = 1.9338 eV; splitting = 0.7976 eV
gap reduction = 0.2838 eV
gap wavelength = 1091 nm
host weight at lower edge = 0.6442
edge mass = 0.1040 m0; curvature 0.1040 m0
initial gap slope = 31.70 eV per unit x
linear law at this x would give 0.634 eV reduction
crossover composition = 0.00181
explicit nitrogens 40, sites 2000, dark states 39
COMPOSITION TABLE: x, gap (eV), upper edge (eV), mass (m0)
0.005  1.3121  1.7579  0.0884
0.010  1.2415  1.8285  0.0963
0.020  1.1362  1.9338  0.1040
0.030  1.0534  2.0166  0.1082
RANDOM LATTICES: mean of 6 samples, 1000 host sites
site spacing = 0.3559 nm; hopping = 4.489 eV
bare level = 2.060 eV; dressing = -0.410 eV
x=0.01 lower: lattice 1.2532, dressed 1.2550, formula 1.2415 eV
  upper centroid 1.8346, formula 1.8285 eV; weight 0.714, formula 0.696
x=0.02 lower: lattice 1.1557, dressed 1.1547, formula 1.1362 eV
  upper centroid 1.9439, formula 1.9338 eV; weight 0.666, formula 0.644
x=0.04 lower: lattice 1.0031, dressed 1.0083, formula 0.9829 eV
  upper centroid 2.0750, formula 2.0871 eV; weight 0.614, formula 0.604
NEGLECTED EFFECTS at the example composition
resonance half-width at E_N = 29.3 meV
upper-edge half-width, unalloyed host DOS (overestimate) = 28.2 meV
energy-dependent dressing: gap +11.0 meV
nitrogens with a nitrogen neighbour = 21.5 %
pairs, level lower by 0.20 eV: gap -22.7 meV
host edge slope 1.5 eV per unit x: gap -19.6 meV
strain inputs: C12/C11 0.45, a -8.5 eV, b -2.0 eV
in-plane strain 0.407 %: gap -53.5 meV
host gap rate -0.45 meV/K, 300 to 360 K: gap -17.6 meV
filling at 1e+18 cm^-3 = 34.2 meV; kT at 300 K = 25.9 meV
finished without a failed check
```
